# Magnetization of a Kondo dot at finite bias and field

**The system.** A quantum dot holds one electron. A magnetic field $B$ splits its two spin states by $Z=|g|\mu_BB>0$; they are called lower ($l$) and upper ($u$), so the sign of the $g$ factor plays no role. The dot is coupled to leads $L$ and $R$ with flat bands, a common temperature $T$, and electrochemical potentials $\mu_L-\mu_R=eV$. Both spin species in a lead share the same electrochemical potential. At low energy the coupling is

$$H_{\rm ex}=\sum_{ab}J_{ab}\,\mathbf S\cdot\mathbf s_{ab},\qquad \mathbf s_{ab}=\tfrac12\sum_{kk'\sigma\sigma'}c^\dagger_{ak\sigma}\boldsymbol\tau_{\sigma\sigma'}c_{bk'\sigma'},$$

with $a,b\in\{L,R\}$, $J_{ab}$ real and symmetric, and $\boldsymbol\tau$ the Pauli matrices. Lead $a$ has $\rho_a$ states per unit energy and spin, and $g_{ab}=\sqrt{\rho_a\rho_b}\,J_{ab}$ is dimensionless. The polarization is $P=p_l-p_u$, and the magnetization along the field is $M=|g|\mu_BP/2$. Work to leading order in $J$.

## (a) The exchange coupling

**Question.** The dot levels are $\epsilon_{u,l}=-U/2\pm Z/2$, double occupation costs an extra energy $U$, and tunnelling is $\sum_{ak\sigma}t_a(d^\dagger_\sigma c_{ak\sigma}+\text{h.c.})$ with $t_a>0$. Find the amplitude for a spin flip of the dot from $u$ to $l$, and hence $J_{ab}$ and $g_{ab}$ in terms of the tunnel widths $\Gamma_a=2\pi\rho_at_a^2$.

**Answer.** An electron of spin $l$ and energy $\epsilon$ comes from lead $b$, and one of spin $u$ and energy $\epsilon'$ ends in lead $a$. Energy conservation gives $\epsilon'=\epsilon+Z$. Let $x=(\epsilon+\epsilon')/2=\epsilon+Z/2$. There are two second-order paths.

- The incoming electron enters first, and the dot is doubly occupied. The excitation energy is $(\epsilon_u+\epsilon_l+U)-(\epsilon_u+\epsilon)=U/2-Z/2-\epsilon=U/2-x$.
- The dot electron leaves first, and the dot is empty. The excitation energy is $\epsilon'-\epsilon_u=\epsilon+Z+U/2-Z/2=U/2+x$.

The paths apply $c^\dagger_{au}d_u$ and $d^\dagger_lc_{bl}$ in opposite orders. These two bilinears contain four different modes, so they commute, and the contributions have the same sign:

$$|A_{ab}|=t_at_b\left[\frac1{U/2-x}+\frac1{U/2+x}\right]=\frac{t_at_bU}{(U/2)^2-x^2}.$$

For $|x|\ll U/2$ this is $4t_at_b/U$. In the exchange form,

$$\mathbf S\cdot\mathbf s_{ab}=S^zs^z_{ab}+\tfrac12\left(S^+s^-_{ab}+S^-s^+_{ab}\right),$$

and $s^+_{ab}$ has unit matrix elements, so the flip amplitude is $J_{ab}/2$. The sign follows from second-order perturbation theory, which gives the effective term $-|A_{ab}|\,c^\dagger_{au}d_ud^\dagger_lc_{bl}=+|A_{ab}|\,d^\dagger_ld_u\,c^\dagger_{au}c_{bl}$, so $J_{ab}>0$. Equating the two amplitudes gives

$$J_{ab}=\frac{8t_at_b}{U},\qquad g_{ab}=\frac{8}{U}\,\frac{\sqrt{\Gamma_a\Gamma_b}}{2\pi}=\frac{4\sqrt{\Gamma_a\Gamma_b}}{\pi U}.$$

## (b) The flip rates

**Question.** Find the golden-rule rates $W_\downarrow$ (upper to lower) and $W_\uparrow$ (lower to upper).

**Answer.** Different choices of initial and final lead states lead to orthogonal many-body states, so their rates add without interference. The initial lead state must be filled and the final one empty:

$$W_\downarrow=\frac{2\pi}\hbar\sum_{ab}\left(\frac{J_{ab}}2\right)^2\rho_a\rho_b\int d\epsilon\,f_b(\epsilon)\,[1-f_a(\epsilon+Z)].$$

Measure $\epsilon$ from $\mu_b$. With $f(\epsilon)=1/(e^{\epsilon/kT}+1)$ the integral becomes

$$F(x)=\int d\epsilon\,f(\epsilon)[1-f(\epsilon+x)],\qquad x=Z+\mu_b-\mu_a.$$

Here $x$ is the total energy available to the electron–hole pair left in the leads. Two identities are needed:

$$f(\epsilon)[1-f(\epsilon+x)]=e^{(\epsilon+x)/kT}f(\epsilon)f(\epsilon+x),$$

$$f(\epsilon)-f(\epsilon+x)=e^{(\epsilon+x)/kT}\left(1-e^{-x/kT}\right)f(\epsilon)f(\epsilon+x).$$

Their ratio is independent of $\epsilon$. Since $\int d\epsilon\,[f(\epsilon)-f(\epsilon+x)]=x$,

$$F(x)=\frac{x}{1-e^{-x/kT}},\qquad F(0)=kT.$$

The prefactor is $(2\pi/\hbar)\times\frac14=\pi/2\hbar$. The reverse flip absorbs $Z$ instead of releasing it, so

$$W_{\downarrow,\uparrow}=\frac{\pi}{2\hbar}\sum_{ab}g_{ab}^2\,F(\pm Z+\mu_b-\mu_a),$$

with the upper sign for $W_\downarrow$. The term $S^zs^z$ leaves the dot populations unchanged.

## (c) The stationary polarization

**Question.** Balance the rates and find $P$.

**Answer.** $H_{\rm ex}$ conserves the total spin along the field, so the populations obey a closed equation, $\dot p_l=W_\downarrow p_u-W_\uparrow p_l$. Setting it to zero with $p_l+p_u=1$ gives

$$P=\frac{W_\downarrow-W_\uparrow}{W_\downarrow+W_\uparrow}.$$

From the form of $F$, $F(-x)=x/(e^{x/kT}-1)=e^{-x/kT}F(x)$. Therefore

$$F(x)-F(-x)=x,\qquad F(x)+F(-x)=x\coth\frac{x}{2kT}\equiv h(x).$$

The function $h$ is even, and $h(0)=2kT$. In $W_\uparrow$, exchange the labels $a$ and $b$. Because $g_{ab}=g_{ba}$, its argument becomes $-(Z+\mu_b-\mu_a)$. Then

$$W_\downarrow-W_\uparrow=\frac\pi{2\hbar}\sum_{ab}g_{ab}^2(Z+\mu_b-\mu_a)=\frac{\pi}{2\hbar}Z\sum_{ab}g_{ab}^2,$$

since the terms in $\mu_b-\mu_a$ cancel in pairs. The sum of the rates is

$$W_\downarrow+W_\uparrow=\frac\pi{2\hbar}\left\{(g_{LL}^2+g_{RR}^2)h(Z)+g_{LR}^2[h(Z+eV)+h(Z-eV)]\right\}.$$

Let $w=2g_{LR}^2/\sum_{ab}g_{ab}^2$ be the share of the squared couplings that transfers an electron between the leads. Dividing,

$$\boxed{P=\frac{Z}{(1-w)h(Z)+\frac w2\,[h(Z+eV)+h(Z-eV)]}}$$

A common factor in all $J_{ab}$ has cancelled. For the couplings of part (a), $\sum_{ab}g_{ab}^2\propto(\Gamma_L+\Gamma_R)^2$, so $w=2\Gamma_L\Gamma_R/(\Gamma_L+\Gamma_R)^2\le\frac12$.

## (d) Comparison with thermal equilibrium

**Question.** Compare $P$ with the thermal value at the lead temperature. Treat $T=0$ separately, and decide whether some other single temperature could describe the spin.

**Answer.** If $V=0$ or $w=0$, the denominator is $h(Z)$ and $P=Z/h(Z)=\tanh(Z/2kT)=P_{\rm th}$. For the other cases, take $\varphi(y)=y\coth y$. Its derivatives are

$$\varphi'=\coth y-\frac y{\sinh^2y},\qquad \varphi''=\frac{2(y\coth y-1)}{\sinh^2y}>0,$$

because $|\tanh y|<|y|$ for $y\ne0$; at $y=0$ the limit of $\varphi''$ is $2/3$. So $h$ is strictly convex at $T>0$, and $h(Z+eV)+h(Z-eV)>2h(Z)$ for $V\neq0$. Hence

$$P<\tanh\frac Z{2kT}\qquad(T>0,\ V\ne0,\ w>0).$$

The reason is visible in the separate processes. Each one obeys $F(-x)=e^{-x/kT}F(x)$, but with its own energy $x=Z$ or $x=Z\pm eV$. An electron that crosses the dot down the bias can pay for an upward flip.

At $T=0$, $h(x)=|x|$, and

$$P=1\ \ (e|V|\le Z),\qquad P=\frac{Z}{(1-w)Z+we|V|}\ \ (e|V|>Z).$$

Below the threshold a single electron crossing the dot cannot supply the energy $Z$, and the result equals the thermal one. To leading order in $J$, the zero-temperature magnetization is therefore non-thermal only for $e|V|>Z$ and $w>0$. Processes in which two or more electrons cross can flip the spin upward at a smaller bias, but their rates are of higher order in $J$.

Any two populations with $p_l>p_u$ define an effective temperature, $kT_{\rm eff}=Z/\ln(W_\downarrow/W_\uparrow)$, equivalent to $P=\tanh(Z/2kT_{\rm eff})$. The question is whether it is the same for all $Z$ at fixed $V$ and $T$. For $Z\to0$, $P\to Z/2kT_{\rm eff}$ and the boxed formula give

$$kT_{\rm eff}=(1-w)kT+\frac w2\,eV\coth\frac{eV}{2kT},$$

which exceeds $kT$, because $y\coth y>1$. For large $Z$, use $F(Z+\delta)\to Z+\delta$ and $F(-Z+\delta)\to(Z-\delta)e^{-(Z-\delta)/kT}$ with $\delta=0,\pm eV$. Then

$$\frac{W_\uparrow}{W_\downarrow}\to e^{-Z/kT}\left[1-w+w\cosh\frac{eV}{kT}\right].$$

The bracket does not grow with $Z$, so $T_{\rm eff}\to T$ at this order in $J$. The two limits differ, and no single temperature describes the spin at all fields. The second limit is a statement about the leading order. Each further electron that crosses the dot costs a factor of order $g_{LR}^2$ in the rate, but it can supply another $e|V|$, which is worth a factor of up to about $e^{e|V|/kT}$. Unless $g_{LR}^2e^{e|V|/kT}\ll1$, processes in which several electrons cross can therefore exceed the leading upward rate at large $Z$.

## (e) Vanishing exchange

**Question.** The result does not contain the size of $J$. Does it hold for $J\to0$?

**Answer.** It holds if the long-time limit is taken first. With $p_{u,l}=(1\mp P)/2$ and $R=W_\downarrow+W_\uparrow$,

$$\dot P=2(W_\downarrow p_u-W_\uparrow p_l)=(W_\downarrow-W_\uparrow)-RP,$$

so $P(t)$ approaches its stationary value as $e^{-Rt}$, with

$$R=\frac{\pi}{2\hbar}\,\frac ZP\sum_{ab}g_{ab}^2\propto J^2.$$

A weaker exchange leads to the same state more slowly. At a fixed time, $J\to0$ leaves the initial polarization unchanged.

A real spin also relaxes by other means. Let a thermal bath at $T$ add a relaxation rate $\gamma$, and call the boxed result $P_{\rm ex}$. Then $\dot P=R(P_{\rm ex}-P)+\gamma(P_{\rm th}-P)$, whose stationary solution is

$$P=\frac{RP_{\rm ex}+\gamma P_{\rm th}}{R+\gamma}.$$

With $\gamma$ held fixed, $J\to0$ restores the thermal magnetization. The non-thermal value needs $R\gg\gamma$: the exchange may be weak, but it must remain the dominant cause of spin flips.

## (f) Numbers for a lateral dot

**Question.** Evaluate the result for $|g|=0.44$, $B=4$ T, $T=0.1$ K, $V=0.3$ mV, $U=2$ meV, $\Gamma_L=12$ µeV and $\Gamma_R=4$ µeV. Discuss the dependence on bias, field and coupling strength, and judge the approximations.

**Answer.** The splitting is $Z=0.1019$ meV and $kT=0.0086$ meV. The share of inter-lead processes is $w=2(12)(4)/16^2=0.375$. With $h(Z)=0.1019$, $h(Z+eV)=0.4019$ and $h(Z-eV)=0.1981$ meV,

$$P=\frac{0.1019}{0.625(0.1019)+0.1875(0.4019+0.1981)}=\frac{0.1019}{0.1762}=0.578.$$

The magnetization is $0.127\,\mu_B$, against $0.220\,\mu_B$ in equilibrium, where $P_{\rm th}=0.999985$. The effective spin temperature is 0.90 K, nine times that of the leads. The rates are $W_\downarrow=3.44\times10^7$ and $W_\uparrow=0.92\times10^7$ s$^{-1}$, so the spin settles in $1/R=23$ ns.

*Bias, at 4 T.* $P$ is 0.9995 at 0.05 mV, 0.972 at 0.10 mV, 0.735 at 0.20 mV and 0.353 at 0.60 mV. The departure at 0.10 mV, just below the threshold $Z/e$, is thermal smearing: there $h(Z-eV)\approx2kT$ instead of $|Z-eV|$.

*Field, at 0.3 mV.* $T_{\rm eff}$ is 0.715 K for $B\to0$, 0.90 K at 4 T, 0.94 K at 8 T, 0.63 K at 12 T and 0.31 K at 16 T. The $T=0$ formula explains the rise and fall. For $Z<eV$ it gives

$$\frac{W_\downarrow}{W_\uparrow}=\frac{1+P}{1-P}=\frac{(2-w)Z+weV}{w(eV-Z)}.$$

With $z=Z/eV\ll w$ the logarithm is $2z/w-2(1-w)z^2/w^2+\dots$, so $kT_{\rm eff}\approx\frac w2eV+\frac{1-w}2Z$, which rises with field. As $Z\to eV$ the ratio diverges and $T_{\rm eff}$ falls towards zero; at finite $T$ the fall is smeared, continues beyond $Z=eV$, and, to leading order in $J$, ends at $T$ instead of zero. The condition of part (d) is not met here, since $g_{LR}^2e^{eV/kT}\approx3\times10^{10}$. A zero-temperature estimate of the upward flips in which two electrons cross gives about 4% of the leading upward rate at 16 T, which leaves $T_{\rm eff}$ at 0.31 K. It overtakes the leading rate near 18 T, so beyond that field the leading-order descent towards $T$ cannot be trusted.

*Coupling strength.* Take $\gamma=10^3$ s$^{-1}$ as an illustrative value for phonon relaxation, whose real rate depends strongly on the field and the dot, and hold it fixed. Reducing both widths tenfold gives $R=4.4\times10^5$ s$^{-1}$ and $P=0.579$, almost unchanged. A hundredfold reduction gives $R=4.4\times10^3$ s$^{-1}$ and $P=0.657$. A thousandfold reduction gives $R=44$ s$^{-1}$ and $P=0.982$, close to equilibrium.

*Approximations.* Keeping the energy dependence of the amplitude in part (a), with the bias split as $\pm eV/2$, changes $P$ from 0.578 to 0.588. The leading Kondo logarithm can be estimated from $g\to g+g^2\ln(D/Z)$ with $g=g_{LL}+g_{RR}=0.0102$ and $D=U/2$, which alters $g^2$ by the fraction $2g\ln(D/Z)=0.047$. A factor common to both rates cancels. If the change fell on one rate alone, then from $P=(1-r)/(1+r)$ with $r=W_\uparrow/W_\downarrow$,

$$|\delta P|=\frac{1-P^2}2\,\frac{|\delta r|}r\approx0.02.$$

The usual estimate $kT_K\sim(U/2)e^{-1/g}$ gives about $10^{-42}$ K, so this dot is deep in the weak-coupling regime. A small $kT_K$ alone does not make the leading order accurate: the logarithmic correction $2g\ln(D/Z)$ must also be small. At $g=0.044$ it already reaches 20%, although $kT_K$ is still only about $10^{-10}$ meV. Charge tunnelling by thermal activation is slower than $R$ by more than 35 orders of magnitude, and the lifetime broadening of the spin states by the flips, $\hbar R$, is 0.3% of $kT$.

*The real case.* These parameters are rough, typical values for a lateral dot in GaAs, with the field in the plane to limit its orbital effect. In a triangular-well estimate for a GaAs heterojunction with a well field of 1.5–2 MV/m, the effective mass for motion across the magnetic field rises by about 7–10% at 4 T, but by 70–100% at 16 T; a stronger well field makes both changes smaller. The field scan above keeps all dot parameters fixed, so its upper end shows the trend of the formula and does not predict the behaviour of a particular device. The widths are chosen small; dots built to show a strong Kondo effect have much larger ones, and there the leading order is not enough. The bias is 0.3 of a rough orbital spacing of 1 meV, so real excitation of higher orbitals is not expected. The leads may be hotter than assumed, but at 0.2 K the result is still $P=0.577$. The less secure assumption is the value of $w$. The ratio of the two widths changes with the gate voltages that form the barriers, and virtual passage through higher orbitals can spoil the relation between $g_{LR}$ and the two widths. Equal widths, with everything else fixed, would give $P=0.507$, a larger shift than any of the corrections estimated above, while in the limit of very unequal widths $w\to0$ and the exchange alone gives a thermal spin. The approach is slow: a width ratio of 10 gives $P=0.757$, and a ratio of 100 gives $P=0.963$. The remaining values are listed in the numerical output.

## Computed values

```
Inputs: |g| = 0.44, field = 4.0 T, lead temperature = 0.1 K
Inputs: bias = 0.3 mV, charging energy U = 2.0 meV
Inputs: Gamma_L = 12 ueV, Gamma_R = 4 ueV
Zeeman splitting Z = 0.1019 meV
Thermal energy kT = 0.00862 meV
Couplings g_LL, g_LR, g_RR = 0.00764, 0.00441, 0.00255
Total coupling g_LL + g_RR = 0.01019
Inter-lead weight w = 0.3750
h(Z), h(Z+eV), h(Z-eV) = 0.1019, 0.4019, 0.1981 meV
Rate upper to lower = 3.442e+07 1/s
Rate lower to upper = 9.198e+06 1/s
Total relaxation rate R = 4.362e+07 1/s, time 1/R = 22.9 ns
Polarization P = 0.5783
Thermal polarization = 0.999985
Zero-temperature formula P = 0.5783
Magnetization = 0.1272 Bohr magnetons
Thermal magnetization = 0.2200 Bohr magnetons
Effective spin temperature = 0.896 K
Bias scan: 0.00 mV, P = 1.0000
Bias scan: 0.05 mV, P = 0.9995
Bias scan: 0.10 mV, P = 0.9724
Bias scan: 0.20 mV, P = 0.7346
Bias scan: 0.60 mV, P = 0.3529
Effective temperature, zero-field limit = 0.715 K
Field scan: 1 T, P = 0.1957, T_eff = 0.746 K
Field scan: 8 T, P = 0.8495, T_eff = 0.942 K
Field scan: 12 T, P = 0.9926, T_eff = 0.634 K
Field scan: 16 T, P = 1.0000, T_eff = 0.305 K
Assumed phonon relaxation (rough) = 1e+03 1/s
Widths x 1: R = 4.36e+07 1/s, P with phonons = 0.5783
Widths x 0.1: R = 4.36e+05 1/s, P with phonons = 0.5792
Widths x 0.01: R = 4.36e+03 1/s, P with phonons = 0.6569
Widths x 0.001: R = 4.36e+01 1/s, P with phonons = 0.9824
Neglected: P with energy-dependent amplitudes = 0.5882
Neglected: Kondo logarithm, relative rate change = 0.0465
Neglected: P change if it hit one rate only = 0.0155
Neglected: log10(Kondo temperature / K) = -41.6
Neglected: P with exchange-shifted Zeeman splitting = 0.5764
Neglected: lifetime broadening hbar R / kT = 3.33e-03
Neglected: (nuclear field 5 mT / field)^2 = 1.6e-06
Neglected: log10(activated charge rate / R) = -37.5
Neglected: eV / orbital spacing (1 meV, rough) = 0.30
Neglected: P if leads heat to 0.2 K = 0.5771
Comparison: P for equal lead widths = 0.5070
Test: largest finite-time golden-rule error = 6.4e-05 kT
```
